# Recombination Zone of an Ambipolar Transistor from Matched Channel Currents: verification in Python

```python
# Result under test: an ambipolar transistor with constant mobilities, a gradual
# channel and infinitely fast recombination has its recombination zone at
#   x0 = L mu_e Ue^2 / (mu_e Ue^2 + mu_h Uh^2)
# and carries I = W C (mu_e Ue^2 + mu_h Uh^2) / (2 L).
# Ue = VG - VTe and Uh = VD - VG + VTh are the electron and hole overdrives,
# VG, VD: gate and drain voltage (source at 0); VTe, VTh: thresholds;
# L, W: channel length and width; C: insulator capacitance per area.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for an F8BT transistor with a PMMA gate insulator
length = 20.0            # um
width = 1.0e4            # um
d_ins = 0.5              # um, insulator thickness
h_layer = 0.003          # um, thickness of the carrier layer
eps_ins, eps_semi = 3.5, 3.0
mob_e, mob_h = 1.0e-3, 0.7e-3    # cm2/Vs
VTe, VTh = 20.0, -15.0
VG, VD = 55.0, 120.0
temperature = 300.0


def zone_formula(me, mh, ue, uh):
    return length * me * ue**2 / (me * ue**2 + mh * uh**2)


def match_currents(cond_e, cond_h, ue, uh):
    """Integrate each conductance over overdrive, then equate the currents."""
    area_e = quad(cond_e, 0, ue)[0]
    area_h = quad(cond_h, 0, uh)[0]
    x = brentq(lambda s: area_e * (length - s) - area_h * s, 0, length)
    return x, area_e / x


def match_at_gate(gate):
    return match_currents(lambda u: mob_e * u, lambda u: mob_h * u,
                          gate - VTe, VD - gate + VTh)


Ue, Uh = VG - VTe, VD - VG + VTh
assert Ue > 0 and Uh > 0
x0 = zone_formula(mob_e, mob_h, Ue, Uh)
assert abs(match_at_gate(VG)[0] - x0) < 1e-8 * length


# Relaxation of the conserved channel charge; the zone is not put in by hand
def relax(ratio, gate, cells):
    ve, vh = gate - VTe, gate - VTh
    grid = np.linspace(0, 1, cells + 1)

    def link_flux(v):
        sigma = np.maximum(ve - v, 0) + ratio * np.maximum(v - vh, 0)
        return 0.5 * (sigma[1:] + sigma[:-1]) * np.diff(v) * cells

    def rate(t, inner):
        v = np.concatenate(([0.0], inner, [VD]))
        return np.diff(link_flux(v)) * cells

    sol = solve_ivp(rate, (0, 3.0), VD * grid[1:-1], method="LSODA",
                    rtol=1e-8, atol=1e-8, lband=1, uband=1, t_eval=[3.0])
    assert sol.success
    v = np.concatenate(([0.0], sol.y[:, -1], [VD]))
    flux = link_flux(v)
    assert np.ptp(flux) < 2e-3 * np.mean(flux)
    left = grid[v < ve].max()
    right = grid[v > vh].min()
    return grid, v, 0.5 * (left + right), np.mean(flux)


def voltage_error(grid, v, zone, gate):
    """Largest departure from the predicted potential, outside the zone region."""
    ue, uh = gate - VTe, VD - gate + VTh
    profile = np.where(
        grid < zone,
        ue * (1 - np.sqrt(np.maximum(1 - grid / zone, 0))),
        gate - VTh + uh * np.sqrt(np.maximum(grid - zone, 0) / (1 - zone)))
    return np.max(abs(v - profile)[abs(grid - zone) > 0.05])


overdrive_sum = VD - VTe + VTh
gate_mid = VTe + overdrive_sum * np.sqrt(mob_h) / (np.sqrt(mob_e) + np.sqrt(mob_h))
cells, coarse_cells = 200, 50
# Links that straddle the dead voltage window overstate the conductance there and
# shorten the channel by up to two cells; 2e-3 allows for non-uniform flux.
grid_error = 2.0 / (cells - 2) + 2e-3
relaxed = []
errors = []
for ratio, gate in ((mob_h / mob_e, VG), (mob_h / mob_e, gate_mid), (0.2, 40.0)):
    ue, uh = gate - VTe, VD - gate + VTh
    grid, v, x_relax, flux = relax(ratio, gate, cells)
    expected = zone_formula(1.0, ratio, ue, uh) / length
    assert abs(x_relax - expected) < 2.0 / cells
    assert abs(flux / (0.5 * (ue**2 + ratio * uh**2)) - 1) < grid_error
    electrons, holes = v < gate - VTe, v > gate - VTh
    square_e = ((gate - VTe - v[electrons]) / ue)**2
    square_h = ((v[holes] - gate + VTh) / uh)**2
    assert np.max(abs(square_e - (1 - grid[electrons] / expected))) < grid_error
    assert np.max(abs(square_h - (grid[holes] - expected) / (1 - expected))) < grid_error
    coarse_grid, coarse_v = relax(ratio, gate, coarse_cells)[:2]
    fine_error = voltage_error(grid, v, expected, gate)
    coarse_error = voltage_error(coarse_grid, coarse_v, expected, gate)
    assert coarse_error > 1.3 * fine_error
    relaxed.append(x_relax * length)
    errors.append((coarse_error, fine_error))
assert abs(match_at_gate(gate_mid)[0] - length / 2) < 1e-7 * length

# Gate sensitivity and minimum of the current
slope = 2 * x0 * (length - x0) / length * (1 / Ue + 1 / Uh)
step = 0.01
slope_num = (match_at_gate(VG + step)[0] - match_at_gate(VG - step)[0]) / (2 * step)
assert abs(slope_num / slope - 1) < 1e-5
gate_min = VTe + overdrive_sum * mob_h / (mob_e + mob_h)
found = minimize_scalar(lambda g: match_at_gate(g)[1] * 1e3, method="bounded",
                        bounds=(VTe + 1, VD + VTh - 1), options={"xatol": 1e-6})
assert abs(found.x - gate_min) < 1e-2
x_min = match_at_gate(found.x)[0]
assert abs(x_min / length - mob_h / (mob_e + mob_h)) < 1e-3

# Current: atomic-unit formula against SI quadrature
bohr = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
current_unit = const.physical_constants["atomic unit of current"][0]
mob_unit = const.e * bohr**2 / const.hbar
cap_au = eps_ins / (4 * np.pi * d_ins * 1e-6 / bohr)
current_au = width / (2 * length) * cap_au * (
    mob_e * 1e-4 / mob_unit * (Ue / hartree_ev)**2
    + mob_h * 1e-4 / mob_unit * (Uh / hartree_ev)**2)
current = current_au * current_unit
cap = const.epsilon_0 * eps_ins / (d_ins * 1e-6)
current_si = width * cap * 1e-4 * match_at_gate(VG)[1]
assert abs(current / current_si - 1) < 1e-6


# Finite recombination: electron and hole drift equations, equal thresholds.
# Integration runs outward from the point where both densities are equal, until
# the minority carriers have vanished; beyond that one carrier drifts alone.
def side(mu_major, mu_minor, flux, overdrive, kappa):
    total = mu_major + mu_minor
    field0 = np.sqrt(flux * np.sqrt(kappa / (mu_major * mu_minor)))
    scale = flux / (field0 * total)
    start, cut = 1e-3 * scale, min(8 * scale, overdrive)

    def rhs(u, y):
        field, s = y[0], y[1]
        major = (flux / field + mu_minor * u) / total
        minor = (flux / field - mu_major * u) / total
        rate = kappa * total * major * minor
        dfield = (rate * total / (mu_major * mu_minor) / field - field) / u
        return [dfield, 1 / field, rate / field, s * rate / field, s * s * rate / field]

    rate0 = kappa * total * scale**2
    y0 = [field0, start / field0, rate0 * start / field0, 0.0, 0.0]
    sol = solve_ivp(rhs, (start, cut), y0, method="LSODA",
                    rtol=1e-8, atol=1e-10, t_eval=[cut])
    assert sol.success
    field, distance, recombined, first, second = sol.y[:, -1]
    assert abs(mu_major * cut * field / flux - 1) < 1e-5
    distance += mu_major * (overdrive**2 - cut**2) / (2 * flux)
    return distance, recombined, first, second


def finite_recombination(kappa, ue, uh):
    me, mh = 1.0, mob_h / mob_e
    ideal = (me * ue**2 + mh * uh**2) / 2

    def excess_length(flux):
        return (side(me, mh, flux, ue, kappa)[0]
                + side(mh, me, flux, uh, kappa)[0] - length)

    flux = brentq(excess_length, 0.9 * ideal / length, 1.5 * ideal / length,
                  rtol=1e-10)
    e_side, h_side = side(me, mh, flux, ue, kappa), side(mh, me, flux, uh, kappa)
    recombined = e_side[1] + h_side[1]
    assert abs(recombined / flux - 1) < 1e-4
    offset = (h_side[2] - e_side[2]) / recombined
    rms = np.sqrt((h_side[3] + e_side[3]) / recombined - offset**2)
    return e_side[0] + offset, rms, length - ideal / flux


kappa_langevin = eps_ins / (eps_semi * d_ins * h_layer)    # 1/um2
slow = finite_recombination(0.01 * kappa_langevin, Ue, Uh)
langevin = finite_recombination(kappa_langevin, Ue, Uh)
fast = finite_recombination(100 * kappa_langevin, Ue, Uh)
for centre, rms, lost in (slow, langevin, fast):
    assert abs(centre - x0) < rms
for wide, narrow in ((slow, langevin), (langevin, fast)):
    assert abs(wide[1] / narrow[1] - 10) < 0.1
    assert abs(wide[2] / narrow[2] - 10) < 0.3
other_bias = finite_recombination(kappa_langevin, Ue + 20, Uh - 20)
assert abs(other_bias[1] / langevin[1] - 1) < 0.01


# Distance from the zone at which the lateral field of the smooth profile equals
# overdrive/d, the part of the insulator field that is due to mobile charge
def equal_field_distance(overdrive, extent):
    def drop(s):
        return overdrive * np.sqrt(s / extent)

    def difference(s):
        ds = 1e-4 * s
        return (drop(s + ds) - drop(s - ds)) / (2 * ds) - drop(s) / d_ins

    return brentq(difference, 1e-3 * d_ins, extent / 2)


fail_e = equal_field_distance(Ue, x0)
fail_h = equal_field_distance(Uh, length - x0)
assert abs(fail_e / (d_ins / 2) - 1) < 1e-5
assert abs(fail_h / (d_ins / 2) - 1) < 1e-5

# Estimates for some neglected effects, each taken alone. The dead strip counts
# only lost channel length, not the fringing field, which can shift the zone more.
kT = const.k * temperature / const.e
x_diff = match_currents(lambda u: mob_e * (u + kT), lambda u: mob_h * (u + kT),
                        Ue, Uh)[0]
exponent = 0.6
u_ref = (Ue + Uh) / 2
x_density = match_currents(lambda u: mob_e * u * (u / u_ref)**exponent,
                           lambda u: mob_h * u * (u / u_ref)**exponent, Ue, Uh)[0]
contact_loss = 5.0
x_contact = zone_formula(mob_e, mob_h, Ue - contact_loss, Uh)
hot, delta_activation = 330.0, 0.05
gain = np.exp(delta_activation * const.e / const.k * (1 / temperature - 1 / hot))
x_hot = zone_formula(mob_e, mob_h * gain, Ue, Uh)
strip_shift = d_ins * (0.5 - x0 / length)
window = VTe - VTh
strip_field = window / d_ins * 0.01          # MV/cm
ins_field = max(abs(VG), abs(VD - VG)) / d_ins * 0.01
sheet_h = cap * Uh / const.e * 1e-4          # 1/cm2
site_density = 1e21                          # 1/cm3
filling = sheet_h / (h_layer * 1e-4) / site_density
gap = 2.5                                    # eV
tunnel_nm = gap / (window / d_ins) * 1e3

print(f"Channel length L = {length:.1f} um, width W = {width:.0f} um")
print(f"Insulator thickness d = {d_ins*1e3:.0f} nm, permittivity = {eps_ins:.1f}")
print(f"Carrier layer h = {h_layer*1e3:.0f} nm, polymer permittivity = {eps_semi:.1f}")
print(f"Mobilities: electron {mob_e:.1e}, hole {mob_h:.1e} cm2/Vs")
print(f"Thresholds: electron {VTe:.0f} V, hole {VTh:.0f} V")
print(f"Gate voltage = {VG:.0f} V, drain voltage = {VD:.0f} V")
print(f"Overdrives: Ue = {Ue:.0f} V, Uh = {Uh:.0f} V")
print(f"mu_e Ue^2 = {mob_e*Ue**2:.4f}, mu_h Uh^2 = {mob_h*Uh**2:.4f} cm2 V/s")
print(f"Zone position x0 = {x0:.3f} um = {x0*1e4:.0f} angstrom")
print(f"Zone position x0/L = {x0/length:.4f}")
print(f"Zone from charge relaxation = {relaxed[0]:.2f} um, cell {length/cells:.2f} um")
print(f"Largest voltage error of relaxation: {errors[0][0]:.2f} V ({coarse_cells} cells), "
      f"{errors[0][1]:.2f} V ({cells} cells)")
print(f"Capacitance = {cap*1e5:.3f} nF/cm2 = {cap_au:.4e} atomic units")
print(f"Current = {current*1e6:.3f} uA = {current_au:.4e} atomic units")
print(f"Potential at x0/2 = {Ue*(1-np.sqrt(0.5)):.2f} V")
print(f"Potential just left of zone = {VG-VTe:.0f} V, right = {VG-VTh:.0f} V")
print(f"Potential jump at zone = {window:.0f} V")
print(f"Gate sensitivity dx0/dVG = {slope:.4f} um/V")
print(f"Ambipolar gate range = {VTe:.0f} to {VD+VTh:.0f} V")
for gate in (30.0, 55.0, 80.0):
    print(f"Zone at VG = {gate:.0f} V: {match_at_gate(gate)[0]:.3f} um")
print(f"Gate voltage for central zone = {gate_mid:.2f} V")
print(f"Gate voltage of least current = {gate_min:.2f} V")
print(f"Zone at least current = {x_min:.3f} um")
print(f"Smooth profile: lateral field = overdrive/d at {fail_e*1e3:.0f} nm from zone")
print(f"Centre shift for dead strip of width d = {strip_shift*1e3:.1f} nm")
print(f"Langevin rms zone width = {langevin[1]*1e3:.2f} nm")
print(f"Same width at VG = {VG+20:.0f} V: {other_bias[1]*1e3:.2f} nm")
print(f"Rms width at 0.01 and 100 times the rate = "
      f"{slow[1]*1e3:.1f}, {fast[1]*1e3:.2f} nm")
print(f"Langevin shift of zone centre = {(langevin[0]-x0)*1e3:.2f} nm")
print(f"Thermal voltage at {temperature:.0f} K = {kT*1e3:.2f} mV")
print(f"Shift from diffusion = {(x_diff-x0)*1e3:.2f} nm")
print(f"Mobility exponent = {exponent:.1f}, reference overdrive = {u_ref:.1f} V")
print(f"Shift from density-dependent mobility = {x_density-x0:.3f} um")
print(f"Shift for {contact_loss:.0f} V lost at electron contact = {x_contact-x0:.3f} um")
print(f"Extra hole activation energy = {delta_activation:.2f} eV")
print(f"Shift on heating to {hot:.0f} K = {x_hot-x0:.3f} um")
print(f"Largest insulator field = {ins_field:.2f} MV/cm")
print(f"Field if jump spreads over d = {strip_field:.2f} MV/cm")
print(f"Largest mobile hole sheet density = {sheet_h:.3e} 1/cm2")
print(f"Mobile holes per site at {site_density:.0e} sites/cm3 = {filling:.2e}")
print(f"Tunnelling distance for {gap:.1f} eV gap = {tunnel_nm:.1f} nm")
print("verified")
```

Running it gives:

```
Channel length L = 20.0 um, width W = 10000 um
Insulator thickness d = 500 nm, permittivity = 3.5
Carrier layer h = 3 nm, polymer permittivity = 3.0
Mobilities: electron 1.0e-03, hole 7.0e-04 cm2/Vs
Thresholds: electron 20 V, hole -15 V
Gate voltage = 55 V, drain voltage = 120 V
Overdrives: Ue = 35 V, Uh = 50 V
mu_e Ue^2 = 1.2250, mu_h Uh^2 = 1.7500 cm2 V/s
Zone position x0 = 8.235 um = 82353 angstrom
Zone position x0/L = 0.4118
Zone from charge relaxation = 8.20 um, cell 0.10 um
Largest voltage error of relaxation: 1.82 V (50 cells), 0.41 V (200 cells)
Capacitance = 6.198 nF/cm2 = 2.9477e-05 atomic units
Current = 4.610 uA = 6.9595e-04 atomic units
Potential at x0/2 = 10.25 V
Potential just left of zone = 35 V, right = 70 V
Potential jump at zone = 35 V
Gate sensitivity dx0/dVG = 0.4706 um/V
Ambipolar gate range = 20 to 105 V
Zone at VG = 30 V: 0.495 um
Zone at VG = 55 V: 8.235 um
Zone at VG = 80 V: 17.833 um
Gate voltage for central zone = 58.72 V
Gate voltage of least current = 55.00 V
Zone at least current = 8.235 um
Smooth profile: lateral field = overdrive/d at 250 nm from zone
Centre shift for dead strip of width d = 44.1 nm
Langevin rms zone width = 26.95 nm
Same width at VG = 75 V: 26.95 nm
Rms width at 0.01 and 100 times the rate = 269.5, 2.69 nm
Langevin shift of zone centre = 7.75 nm
Thermal voltage at 300 K = 25.85 mV
Shift from diffusion = 2.14 nm
Mobility exponent = 0.6, reference overdrive = 42.5 V
Shift from density-dependent mobility = -1.014 um
Shift for 5 V lost at electron contact = -1.443 um
Extra hole activation energy = 0.05 eV
Shift on heating to 330 K = -0.837 um
Largest insulator field = 1.30 MV/cm
Field if jump spreads over d = 0.70 MV/cm
Largest mobile hole sheet density = 1.934e+12 1/cm2
Mobile holes per site at 1e+21 sites/cm3 = 6.45e-03
Tunnelling distance for 2.5 eV gap = 35.7 nm
verified
```
